# Screening length of a Yukawa impurity from the Friedel sum rule: a program that tests the result

```python
# Result under test: the screening length lam of V(r) = -Z exp(-r/lam)/r in a
# degenerate electron gas is fixed uniquely by the Friedel sum rule
#     F = (2/pi) sum_l (2l+1) delta_l(k) = Z,
# its Born limit is the Thomas-Fermi length sqrt(pi/(4k)), and the leading
# part odd in Z of lam/lam_TF - 1 is -Z lam_TF / (2 (1 + pi k)).
# Symbols: k Fermi wave number, Z impurity charge (+1 donor, -1 acceptor),
# delta_l absolute phase shifts, sigma_tr momentum-transfer cross-section.
# Effective atomic units: length a* = a0 eps/m, energy Ha* = Ha m/eps^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre, expit

pi = np.pi
LMAX = 24
ells = np.arange(LMAX + 1)
weights = 2 * ells + 1

# Grid in x = k r: logarithmic near zero, uniform far out; midpoints included.
STEP = 0.01
t_half = -9 + 0.5 * STEP * np.arange(2 * 4300 + 1)
x_half = 3 * np.logaddexp(0, t_half)
dlnx_dt = 3 * expit(t_half) / x_half
J = np.array([x_half * spherical_jn(l, x_half) for l in ells]).T
Y = np.array([x_half * spherical_yn(l, x_half) for l in ells]).T


def phase_shifts(k, lam, Z):
    """Absolute phase shifts (variable-phase equation, RK4) and Born phases."""
    x_end = 28 * k * lam
    assert x_end < x_half[-1]
    steps = int(np.searchsorted(x_half[::2], x_end))
    m = 2 * steps + 1
    strength = 2 * abs(Z) / k * np.exp(-x_half[:m] / (k * lam)) * dlnx_dt[:m]
    root = np.sqrt(strength)[:, None]
    a, b = root * J[:m], root * Y[:m]
    sign = np.sign(Z)
    start = Z / k * J[0]**2 / (ells + 1)
    born = start + sign * STEP / 6 * (
        a[0:-1:2]**2 + 4 * a[1::2]**2 + a[2::2]**2).sum(axis=0)
    a, b = list(a), list(b)

    def slope(i, d):
        g = a[i] * np.cos(d) - b[i] * np.sin(d)
        return sign * g * g

    d = start.copy()
    for i in range(0, m - 1, 2):
        s1 = slope(i, d)
        s2 = slope(i + 1, d + 0.5 * STEP * s1)
        s3 = slope(i + 1, d + 0.5 * STEP * s2)
        s4 = slope(i + 2, d + STEP * s3)
        d = d + STEP / 6 * (s1 + 2 * (s2 + s3) + s4)
    return d, born


def friedel_number(k, lam, Z):
    """Displaced electrons; the Born part of the l sum is done in closed form."""
    d, born = phase_shifts(k, lam, Z)
    return 2 / pi * (2 * k * Z * lam**2 + np.sum(weights * (d - born)))


def thomas_fermi(k):
    return np.sqrt(pi / (4 * k))


def solve_length(k, Z, tol=1e-10):
    """Iterate lam^2 <- lam^2 Z/F, safeguarded by a bracket."""
    lam, low, high, history = thomas_fermi(k), 0.0, np.inf, []
    for _ in range(100):
        F = friedel_number(k, lam, Z)
        history.append((lam, F))
        if abs(F / Z - 1) < tol:
            return lam, history
        if F / Z < 1:
            low = lam
        else:
            high = lam
        new = lam / np.sqrt(F / Z)
        lam = new if low < new < high else np.sqrt(low * high)
    raise AssertionError("screening length did not converge")


def log_slope(k, lam, Z, h=0.01):
    """d ln F / d ln lam^2 by central difference."""
    up = friedel_number(k, lam * np.exp(h), Z)
    down = friedel_number(k, lam * np.exp(-h), Z)
    return np.log(up / down) / (4 * h)


def sigma_phases(k, d):
    return 4 * pi / k**2 * np.sum((ells[:-1] + 1) * np.sin(d[:-1] - d[1:])**2)


def sigma_born(k, lam, Z=1.0):
    b = 4 * k**2 * lam**2
    return 2 * pi * Z**2 / k**4 * (np.log(1 + b) - b / (1 + b))


def sigma_born_integral(k, lam, screening):
    """Born cross-section by quadrature over q, screening(q/2k) multiplies 1/lam^2."""
    f = lambda q: q**3 / (q**2 + screening(q / (2 * k)) / lam**2)**2
    return 4 * pi / k**4 * quad(f, 0, 2 * k, limit=200)[0]


def lindhard(y):
    return 0.5 + (1 - y * y) / (4 * y) * np.log(abs((1 + y) / (1 - y)))


# Chebyshev collocation of the radial equation in a hard sphere.
NCH = 110
xc = np.cos(pi * np.arange(NCH + 1) / NCH)
cc = np.ones(NCH + 1)
cc[0] = cc[-1] = 2
cc *= (-1.0)**np.arange(NCH + 1)
D = np.outer(cc, 1 / cc) / (xc[:, None] - xc[None, :] + np.eye(NCH + 1))
D -= np.diag(D.sum(axis=1))
D2 = (D @ D)[1:-1, 1:-1]


def box_levels(l, lam, Z, R):
    r = 0.5 * R * (1 + xc[1:-1])
    potential = l * (l + 1) / (2 * r**2) - Z * np.exp(-r / lam) / r
    H = -0.5 * D2 * (2 / R)**2 + np.diag(potential)
    return np.sort(np.linalg.eigvals(H).real)


# ---------------- worked example: heavily doped n-type GaAs ----------------
mass, eps, eps_inf = 0.067, 12.9, 10.9          # rough material values
gap_eV, phonon_eV = 1.5, 0.036                  # rough material values
density_cm3, T_use = 1e18, 77.0
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
a_eff = bohr_nm * eps / mass
ha_eff = hartree_eV * mass / eps**2
kB_eV = const.k / const.e


def reduced(n_cm3):
    n = n_cm3 * 1e-21 * a_eff**3
    return n, (3 * pi**2 * n)**(1 / 3)


def mobility(n, k, sigma):
    rate = n * k * sigma
    tau = const.hbar / (rate * ha_eff * const.e)
    return 1e4 * const.e * tau / (mass * const.m_e), tau


n, k = reduced(density_cm3)
lam_tf = thomas_fermi(k)
lam, history = solve_length(k, 1.0)
lam_acc, _ = solve_length(k, -1.0)
d, born = phase_shifts(k, lam, 1.0)
d_tf, _ = phase_shifts(k, lam_tf, 1.0)
d_acc, _ = phase_shifts(k, lam_acc, -1.0)

# Born phases add up to the Thomas-Fermi condition.
born_sum = np.sum(weights * born)
assert abs(born_sum / (2 * k * lam**2) - 1) < 1e-4

# Phase shift at the Fermi level from a level of the sphere, by its index.
R = 12.0
E0 = box_levels(0, lam, 1.0, R)
index = int(np.argmin(abs(E0 - k**2 / 2)))
k_level = np.sqrt(2 * E0[index])
delta_box = (index + 1) * pi - k_level * R
delta_ode = phase_shifts(k_level, lam, 1.0)[0][0]
assert abs(delta_box - delta_ode) < 1e-5

# Absolute branch when a bound state exists: it is counted as the first level.
E_b = box_levels(0, 1.5, 1.0, 40.0)
assert E_b[0] < 0 < E_b[1]
k_b = np.sqrt(2 * E_b[1])
delta_bound_box = 2 * pi - k_b * 40.0
delta_bound_ode = phase_shifts(k_b, 1.5, 1.0)[0][0]
assert abs(delta_bound_box - delta_bound_ode) < 5e-4

# Displaced charge counted from levels with and without the impurity; a smooth
# edge in k averages over the discrete levels.
edge = 0.2


def occupation(E):
    return np.sum(expit((k - np.sqrt(np.maximum(2 * E, 0))) / edge))


charge_box = sum(2 * (2 * l + 1) * (occupation(box_levels(l, lam, 1.0, R))
                 - occupation(box_levels(l, lam, 0.0, R))) for l in range(25))
assert abs(charge_box - 1) < 3e-3   # edge width acts on the curvature of F(k)

# Second-order term of the phase sum: even part in Z at weak coupling.
zs = 0.2
even = pi / 4 * (friedel_number(k, lam_tf, zs) + friedel_number(k, lam_tf, -zs))
second = zs**2 * 2 * k * lam_tf**3 / (1 + 4 * k**2 * lam_tf**2)
assert abs(even / second - 1) < 0.01

# Every phase grows in magnitude with the screening length.
for Z in (1.0, -1.0):
    table = np.array([Z * phase_shifts(1.0, s, Z)[0][:7] for s in (0.3, 0.6, 1.2)])
    assert np.all(np.diff(table, axis=0) > 0)

# Contraction of the iteration, from the iterates and from the slope of F.
errors = [np.log(h[0] / lam) for h in history]
ratio_seen = errors[2] / errors[1]
ratio_slope = 1 - log_slope(k, lam, 1.0)
assert abs(ratio_seen - ratio_slope) < 3e-3

# Low density: the plain map is repelled from the root, the bracket is needed.
k_low = 0.06
lam_low, history_low = solve_length(k_low, 1.0)
slope_low = log_slope(k_low, lam_low, 1.0, h=0.002)
trial = lam_low * 1.001
plain = trial / np.sqrt(friedel_number(k_low, trial, 1.0))
assert slope_low > 2
assert abs(np.log(plain / lam_low)) > abs(np.log(trial / lam_low))

# Transport cross-section against the angular integral of the amplitude.
c, wc = np.polynomial.legendre.leggauss(80)
amp = sum((2 * l + 1) * np.exp(1j * d[l]) * np.sin(d[l]) * eval_legendre(l, c)
          for l in ells) / k
sigma = sigma_phases(k, d)
sigma_angle = 2 * pi * np.sum(wc * (1 - c) * abs(amp)**2)
assert abs(sigma / sigma_angle - 1) < 1e-6
weak = sigma_phases(k, phase_shifts(k, lam_tf, 0.02)[0])
assert abs(weak / sigma_born(k, lam_tf, 0.02) - 1) < 0.02
sigma_tf_quad = sigma_born_integral(k, lam_tf, lambda y: 1.0)
assert abs(sigma_tf_quad / sigma_born(k, lam_tf) - 1) < 1e-7

# Density scan: half the donor-acceptor difference isolates the odd correction.
scan = []
for dens in (2e17, 1e18, 1e19):
    ns, ks = reduced(dens)
    tf = thomas_fermi(ks)
    if dens == density_cm3:
        plus, minus = lam, lam_acc
    else:
        plus, minus = solve_length(ks, 1.0)[0], solve_length(ks, -1.0)[0]
    odd = (plus - minus) / (2 * tf)
    predicted = -tf / (2 * (1 + pi * ks))
    scan.append((dens, ks, tf * a_eff, plus / tf, minus / tf, odd, predicted))
assert abs(scan[1][5] / scan[1][6] - 1) < 0.25   # next odd order remains
assert abs(scan[2][5] / scan[2][6] - 1) < 0.12   # and shrinks with density

# ---------------- size of neglected effects ----------------


def thermal_length(T):
    """Linear screening length at temperature T in effective Hartree."""
    p = np.linspace(0, k + 14 * np.sqrt(2 * T) + 2, 20001)
    dp = p[1] - p[0]
    occ = lambda mu: expit((mu - p**2 / 2) / T)
    mu = brentq(lambda u: np.sum(p**2 * occ(u)) * dp / pi**2 - n,
                -20 * T - 5, k**2)
    f = occ(mu)
    return 1 / np.sqrt(4 * pi * (np.sum(f) - 0.5 * f[0]) * dp / pi**2)


assert abs(thermal_length(0.02) / lam_tf - 1) < 1e-4
fermi_eV = k**2 / 2 * ha_eff
mob, tau = mobility(n, k, sigma)
mob_born = mobility(n, k, sigma_born(k, lam_tf))[0]
mob_tf = mobility(n, k, sigma_phases(k, d_tf))[0]
sigma_acc = sigma_phases(k, d_acc)
exchange = np.sqrt(1 - 1 / (pi * k))
lindhard_ratio = sigma_born_integral(k, lam_tf, lindhard) / sigma_tf_quad
mass_rise = 2 * (1 - mass)**2 / gap_eV * fermi_eV
w = phonon_eV / ha_eff
k_up = np.sqrt(k**2 + 2 * w)
logs = np.log((k_up + k) / (k_up - k))
if k**2 > 2 * w:
    k_dn = np.sqrt(k**2 - 2 * w)
    logs += np.log((k + k_dn) / (k - k_dn))


def phonon_ratio(T):
    rate = w * (eps / eps_inf - 1) / k * logs / np.sinh(phonon_eV / (kB_eV * T))
    return rate / (n * k * sigma)


print(f"effective mass {mass} m_e, static eps {eps}, high-frequency eps {eps_inf}")
print(f"gap {gap_eV} eV, LO phonon {phonon_eV*1e3:.0f} meV (rough inputs)")
print(f"electron density = donor density: {density_cm3:.1e} cm^-3")
print(f"effective Bohr radius a*: {a_eff:.3f} nm")
print(f"effective Hartree Ha*: {ha_eff*1e3:.3f} meV")
print(f"Fermi wave number: {k:.4f} 1/a*")
print(f"Fermi energy: {fermi_eV*1e3:.2f} meV")
for i, (s, F) in enumerate(history):
    print(f"iterate {i}: length {s*a_eff:.7f} nm, F - 1 = {F-1:.2e}")
print(f"Thomas-Fermi length: {lam_tf:.5f} a* = {lam_tf*a_eff:.4f} nm")
print(f"Friedel length, donor: {lam:.5f} a* = {lam*a_eff:.4f} nm")
print(f"Friedel length, acceptor: {lam_acc*a_eff:.4f} nm")
print(f"contraction factor: iterates {ratio_seen:.5f}, slope {ratio_slope:.5f}")
print("donor phases l=0..5 (rad):", " ".join(f"{v:.5f}" for v in d[:6]))
print("Born phases l=0..5 (rad):", " ".join(f"{v:.5f}" for v in born[:6]))
print(f"s phase near Fermi level: sphere {delta_box:.7f}, ODE {delta_ode:.7f} rad")
print(f"s phase with bound state: sphere {delta_bound_box:.5f}, "
      f"ODE {delta_bound_ode:.5f} rad")
print(f"displaced electrons counted in sphere: {charge_box:.5f}")
print(f"second-order phase sum, Z=0.2: numeric {even:.6f}, formula {second:.6f} rad")
for row in scan:
    print(f"n={row[0]:.0e} cm^-3: k={row[1]:.3f}/a*, TF {row[2]:.3f} nm, "
          f"donor/TF {row[3]:.4f}, acceptor/TF {row[4]:.4f}")
    print(f"  half difference {row[5]:.5f}, formula {row[6]:.5f}")
print(f"stress case k={k_low}/a*: TF {thomas_fermi(k_low):.4f} a*, "
      f"Friedel {lam_low:.4f} a*")
print(f"  slope dlnF/dln(length^2) {slope_low:.3f}, evaluations {len(history_low)}")
print(f"transport cross-section, donor: {sigma*a_eff**2:.4f} nm^2")
print(f"transport cross-section, acceptor: {sigma_acc*a_eff**2:.4f} nm^2")
print(f"relaxation time: {tau*1e15:.2f} fs")
print(f"mobility, Born + TF length: {mob_born:.0f} cm2/Vs")
print(f"mobility, phases + TF length: {mob_tf:.0f} cm2/Vs")
print(f"mobility, phases + Friedel length: {mob:.0f} cm2/Vs")
for T in (T_use, 300.0):
    change = thermal_length(kB_eV * T / ha_eff) / lam_tf - 1
    print(f"T={T:.0f} K: kT/E_F {kB_eV*T/fermi_eV:.3f}, "
          f"linear screening length change {100*change:+.2f} %")
    print(f"  LO-phonon rate / impurity rate: {phonon_ratio(T):.4f}")
print(f"exchange changes linear screening length by {100*(exchange-1):+.2f} %")
print(f"Lindhard/TF Born transport cross-section: {lindhard_ratio:.4f}")
print(f"mass rise at Fermi level from nonparabolicity: {100*mass_rise:.2f} %")
print(f"impurity sphere radius: {(3/(4*pi*n))**(1/3)*a_eff:.3f} nm")
print(f"Fermi wave number times mean free path: {k/(n*sigma):.2f}")
print("no test failed")
```

It prints:

```
effective mass 0.067 m_e, static eps 12.9, high-frequency eps 10.9
gap 1.5 eV, LO phonon 36 meV (rough inputs)
electron density = donor density: 1.0e+18 cm^-3
effective Bohr radius a*: 10.189 nm
effective Hartree Ha*: 10.956 meV
Fermi wave number: 3.1520 1/a*
Fermi energy: 54.42 meV
iterate 0: length 5.0858802 nm, F - 1 = 4.61e-02
iterate 1: length 4.9726085 nm, F - 1 = 9.13e-04
iterate 2: length 4.9703399 nm, F - 1 = 1.86e-05
iterate 3: length 4.9702936 nm, F - 1 = 3.80e-07
iterate 4: length 4.9702926 nm, F - 1 = 7.75e-09
iterate 5: length 4.9702926 nm, F - 1 = 1.58e-10
iterate 6: length 4.9702926 nm, F - 1 = 3.23e-12
Thomas-Fermi length: 0.49917 a* = 5.0859 nm
Friedel length, donor: 0.48783 a* = 4.9703 nm
Friedel length, acceptor: 5.2002 nm
contraction factor: iterates 0.02040, slope 0.02040
donor phases l=0..5 (rad): 0.40833 0.14125 0.05869 0.02633 0.01230 0.00589
Born phases l=0..5 (rad): 0.37235 0.13384 0.05703 0.02593 0.01220 0.00587
s phase near Fermi level: sphere 0.4104917, ODE 0.4104917 rad
s phase with bound state: sphere 2.87251, ODE 2.87251 rad
displaced electrons counted in sphere: 1.00050
second-order phase sum, Z=0.2: numeric 0.002875, formula 0.002877 rad
n=2e+17 cm^-3: k=1.843/a*, TF 6.651 nm, donor/TF 0.9515, acceptor/TF 1.0451
  half difference -0.04677, formula -0.04806
n=1e+18 cm^-3: k=3.152/a*, TF 5.086 nm, donor/TF 0.9773, acceptor/TF 1.0225
  half difference -0.02260, formula -0.02289
n=1e+19 cm^-3: k=6.791/a*, TF 3.465 nm, donor/TF 0.9925, acceptor/TF 1.0076
  half difference -0.00759, formula -0.00761
stress case k=0.06/a*: TF 3.6180 a*, Friedel 0.8429 a*
  slope dlnF/dln(length^2) 4.648, evaluations 43
transport cross-section, donor: 11.4837 nm^2
transport cross-section, acceptor: 7.9152 nm^2
relaxation time: 162.90 fs
mobility, Born + TF length: 5019 cm2/Vs
mobility, phases + TF length: 4181 cm2/Vs
mobility, phases + Friedel length: 4276 cm2/Vs
T=77 K: kT/E_F 0.122, linear screening length change +0.66 %
  LO-phonon rate / impurity rate: 0.0155
T=300 K: kT/E_F 0.475, linear screening length change +12.14 %
  LO-phonon rate / impurity rate: 0.9339
exchange changes linear screening length by -5.18 %
Lindhard/TF Born transport cross-section: 1.0582
mass rise at Fermi level from nonparabolicity: 6.32 %
impurity sphere radius: 6.204 nm
Fermi wave number times mean free path: 26.94
no test failed
```
